# The Gaussian electron layer in a depleted junctionless double-gate film: a numerical check

```python
"""
RESULT UNDER TEST
In a deeply depleted junctionless double-gate film the electron density is
  n(x) = n0 exp(-x^2 / (2 L^2)),  L^2 = kappa T / (4 pi N),
with effective width W = (integral of n dx)/n0
  = sqrt(2 pi) L erf(h / (sqrt(2) L))  ->  sqrt(2 pi) L  for h >> L.
Symbols (atomic units): N doping, T thermal energy, kappa permittivity,
h half thickness, n0 mid-plane density, L Debye length of the doping.
y is the electron energy over T, measured from neutral material.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_bvp, solve_ivp, simpson
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import erf

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
BOHR_CM = BOHR_NM * 1e-7
FIELD = HARTREE / BOHR_CM / 1e6          # atomic field in MV/cm

# Example inputs: rough typical silicon values and round device sizes
doping_cm3, thickness_nm, oxide_nm = 1e19, 10.0, 2.0
temperature_K, gate_swing_V, gate_length_nm = 300.0, 1.0, 60.0
kappa, kappa_ox = 11.7, 3.9
m_long, m_trans = 0.92, 0.19
ni_cm3, gap_eV, donor_eV = 1e10, 1.12, 0.045
barrier_eV, oxide_mass = 3.1, 0.4

N = doping_cm3 * BOHR_CM**3
T = sc.k * temperature_K / sc.e / HARTREE
h = thickness_nm / 2 / BOHR_NM
d_ox = oxide_nm / BOHR_NM
L = np.sqrt(kappa * T / (4 * np.pi * N))
W_thick = np.sqrt(2 * np.pi) * L


def width_formula(half):
    return W_thick * erf(half / (np.sqrt(2) * L))


def solve_film(half, swing_V):
    """Full Poisson-Boltzmann solution, electrons and holes, from gate bias."""
    edge = half / L
    gate = swing_V / HARTREE / T
    hole = (ni_cm3 / doping_cm3) ** 2

    def rhs(s, z):
        return np.vstack([z[1], 1 - np.exp(-z[0]) + hole * np.exp(z[0])])

    def boundary(left, right):
        drop = kappa / kappa_ox * d_ox / L * right[1]
        return np.array([left[1], right[0] + drop - gate])

    mesh = np.linspace(0, edge, 201)
    guess = np.vstack([np.full(201, 15.0), np.zeros(201)])
    sol = solve_bvp(rhs, boundary, mesh, guess, tol=1e-9, max_nodes=20000)
    assert sol.status == 0
    s = np.linspace(0, edge, 4001)
    y = sol.sol(s)[0]
    width = 2 * L * simpson(np.exp(y[0] - y), x=s)
    return s, y, width


# Gaussian, width and gate relation against the full nonlinear solution
s, y, W_full = solve_film(h, gate_swing_V)
assert np.max(np.abs(y - y[0] - s**2 / 2)) < 1e-4
assert abs(W_full / width_formula(h) - 1) < 1e-5
assert abs(W_full / W_thick - 1) < 1e-3
bend = h**2 / (2 * L**2)
oxide_drop = kappa / kappa_ox * d_ox * h / L**2
depth = gate_swing_V / HARTREE / T - bend - oxide_drop
assert abs(depth - y[0]) < 1e-4
n0_cm3 = doping_cm3 * np.exp(-y[0])
eta = n0_cm3 / doping_cm3
sheet_cm2 = n0_cm3 * W_full * BOHR_CM

# Ideal subthreshold swing from two solved gate biases
_, y_b, W_b = solve_film(h, gate_swing_V - 0.02)
decades = np.log10(np.exp(y[0] - y_b[0]) * W_b / W_full)
swing_mV = 20.0 / decades
ideal_mV = 1e3 * T * HARTREE * np.log(10)
assert abs(swing_mV / ideal_mV - 1) < 1e-4

# Thin film: the erf formula must hold while the thick limit fails
thin_nm = 2.0
_, _, W_thin = solve_film(thin_nm / 2 / BOHR_NM, 0.4)
assert abs(W_thin / width_formula(thin_nm / 2 / BOHR_NM) - 1) < 2e-5
assert W_thick / W_thin > 1.5


def width_ratio(eta_value):
    """W / (sqrt(2 pi) L) with electron charge kept, very thick film."""
    def rhs(s, z):
        e = np.exp(-z[0])
        return [z[1], 1 - eta_value * e, e]
    out = solve_ivp(rhs, (0, 12), [0, 0, 0], method="DOP853",
                    rtol=1e-11, atol=1e-13)
    return out.y[2, -1] / np.sqrt(np.pi / 2)


slope_eta = (width_ratio(1e-3) - 1) / 1e-3
assert abs(slope_eta - (np.sqrt(2) - 1)) < 1e-3
ratio_big = width_ratio(0.3)
assert 1 < ratio_big < 1 / np.sqrt(1 - 0.3)


def quantum_density(mass, half, points=801):
    """Boltzmann-weighted density in the depletion parabola, hard walls."""
    x = np.linspace(-half, half, points + 2)[1:-1]
    dx = x[1] - x[0]
    pot = 2 * np.pi * N / kappa * x**2
    energy, vec = eigh_tridiagonal(1 / (mass * dx**2) + pot,
                                   np.full(points - 1, -0.5 / (mass * dx**2)))
    dens = (vec**2) @ np.exp(-energy / T) / dx
    classical = np.sqrt(mass * T / (2 * np.pi)) * np.sum(np.exp(-pot / T)) * dx
    return dens, dx, classical


def quantum_factor(mass, density):
    u = np.sqrt(4 * np.pi * density / (kappa * mass)) / (2 * T)
    return np.sqrt(u / np.tanh(u))


for mass in (m_long, m_trans):
    dens, dx, _ = quantum_density(mass, 12.0 / BOHR_NM)
    W_num = dens.sum() * dx / dens[len(dens) // 2]
    assert abs(W_num / (W_thick * quantum_factor(mass, N)) - 1) < 1e-3

# Silicon (100) film: two valleys with m_long across it, four with m_trans
valleys = [(2 * m_trans, m_long), (4 * np.sqrt(m_long * m_trans), m_trans)]
total, classical_sum = 0.0, 0.0
for weight, mass in valleys:
    dens, dx, classical = quantum_density(mass, h)
    total = total + weight * dens
    classical_sum += weight * classical
W_quantum = total.sum() * dx / total[len(total) // 2]
sheet_ratio = total.sum() * dx / classical_sum


def donor_mode(k, z, k_ox):
    """In-plane Fourier potential at distance z from a mid-plane charge."""
    r = k_ox / (kappa * np.tanh(k * d_ox))
    top = (1 + r) * np.exp(-k * z) + (1 - r) * np.exp(-k * (2 * h - z))
    return 2 * np.pi / (kappa * k) * top / (1 + r - (1 - r) * np.exp(-2 * k * h))


def donor_rms(k_ox):
    """Rms mid-plane potential energy from randomly placed donors."""
    k = np.geomspace(1e-3, 3e3, 601)[:, None] / h
    z = np.geomspace(1e-6, 1, 601)[None, :] * h
    f = donor_mode(k, z, k_ox) ** 2 * k**2 * z / (2 * np.pi)
    inner = simpson(f, x=np.log(z[0]), axis=1)
    return np.sqrt(2 * N * simpson(inner, x=np.log(k[:, 0])))


# Same variance in real space, image charges, for equal permittivities
plate = h + d_ox
rho = np.geomspace(1e-6, 8, 301)[:, None] * plate
z = np.geomspace(1e-6, 1, 301)[None, :] * h
green = np.zeros((301, 301))
for j in range(-60, 61):
    sign = 1 if j % 2 == 0 else -1
    end = 0.5 if abs(j) == 60 else 1.0
    green += end * sign / np.sqrt(rho**2 + (2 * j * plate + sign * z) ** 2)
f = (green / kappa) ** 2 * 2 * np.pi * rho**2 * z
inner = simpson(f, x=np.log(z[0]), axis=1)
rms_images = np.sqrt(2 * N * simpson(inner, x=np.log(rho[:, 0])))
assert abs(donor_rms(kappa) / rms_images - 1) < 0.01
rms_donor = donor_rms(kappa_ox)

# Finite-difference operator for film plus oxides between metal gates
cells = 1400
grid = np.linspace(-plate, plate, cells + 1)
step = grid[1] - grid[0]
middle = (grid[1:] + grid[:-1]) / 2
eps = np.where(np.abs(middle) < h, kappa, kappa_ox)
node_eps = (eps[1:] + eps[:-1]) / 2
diag = (eps[1:] + eps[:-1]) / step**2
off = -eps[1:-1] / step**2
x_in = grid[1:-1]
center = len(x_in) // 2
k_test = 0.3 * BOHR_NM
band = np.zeros((3, len(x_in)))
band[0, 1:], band[1], band[2, :-1] = off, diag + k_test**2 * node_eps, off
source = np.zeros(len(x_in))
source[center] = 4 * np.pi / step
phi = solve_banded((1, 1), band, source)
inside = np.abs(x_in) < 0.9 * h
exact = donor_mode(k_test, np.abs(x_in[inside]), kappa_ox)
assert np.max(np.abs(phi[inside] / exact - 1)) < 2e-3

# Lateral decay length of source and drain influence
scale = brentq(lambda a: kappa * np.tan(h / a) - kappa_ox / np.tan(d_ox / a),
               2 * h / np.pi * 1.0001, 10 * h)
root = np.sqrt(node_eps)
q2, vec = eigh_tridiagonal(diag / node_eps, off / (root[1:] * root[:-1]),
                           select="i", select_range=(0, 0))
assert abs(1 / np.sqrt(q2[0]) / scale - 1) < 2e-3
mode = vec[:, 0] / root
film_dev = T * (y[0] + x_in**2 / (2 * L**2))
oxide_dev = T * (y[0] + bend) * (plate - np.abs(x_in)) / d_ox
end_dev = np.where(np.abs(x_in) <= h, film_dev, oxide_dev)
amp = mode[center] * np.sum(node_eps * mode * end_dev)
amp /= np.sum(node_eps * mode**2)
mid_dev = amp / np.cosh(gate_length_nm / BOHR_NM / (2 * scale))
width_shift = 1 / np.sqrt(1 + mid_dev / scale**2 / (T / L**2)) - 1

# Remaining neglected effects
mass_dos = (m_long * m_trans**2) ** (1 / 3)
Nc_cm3 = 12 * (mass_dos * T / (2 * np.pi)) ** 1.5 / BOHR_CM**3
neutral = 2 * n0_cm3 / Nc_cm3 * np.exp(donor_eV / HARTREE / T)
holes_cm3 = ni_cm3**2 / n0_cm3 * np.exp(bend)
surface_field = 4 * np.pi * N * h / kappa * FIELD
oxide_field = surface_field * kappa / kappa_ox
transparency = np.exp(-2 * d_ox * np.sqrt(2 * oxide_mass * barrier_eV / HARTREE))
W_nm = W_thick * BOHR_NM
kT_eV = T * HARTREE

print(f"doping = {doping_cm3:.1e} cm^-3")
print(f"film thickness = {thickness_nm:.1f} nm")
print(f"oxide thickness = {oxide_nm:.1f} nm")
print(f"temperature = {temperature_K:.0f} K")
print(f"permittivity film, oxide = {kappa}, {kappa_ox} (relative)")
print(f"gate below flat band = {gate_swing_V:.2f} V")
print(f"thermal energy = {kT_eV:.5f} eV")
print(f"Debye length L = {L*BOHR_NM:.4f} nm = {L*BOHR_NM*10:.3f} angstrom")
print(f"width sqrt(2 pi) L = {W_nm:.4f} nm = {W_nm*10:.3f} angstrom")
print(f"thickness / L = {2*h/L:.3f}")
print(f"erf factor = {erf(h/(np.sqrt(2)*L)):.6f}")
print(f"width, full Poisson solution = {W_full*BOHR_NM:.4f} nm")
print(f"centre energy above neutral = {y[0]*kT_eV:.4f} eV")
print(f"centre-to-surface bending = {bend*kT_eV:.4f} eV")
print(f"oxide voltage drop = {oxide_drop*kT_eV:.4f} V")
print(f"centre electron density = {n0_cm3:.3e} cm^-3")
print(f"centre density / doping = {eta:.2e}")
print(f"sheet electron density = {sheet_cm2:.3e} cm^-2")
print(f"swing solved, ideal = {swing_mV:.3f}, {ideal_mV:.3f} mV/decade")
print(f"thin film: thickness = {thin_nm:.1f} nm")
print(f"thin film: solved width = {W_thin*BOHR_NM:.4f} nm")
print(f"electron-charge slope = {slope_eta:.4f} (formula {np.sqrt(2)-1:.4f})")
print(f"width ratio at n0/N = 0.3: {ratio_big:.4f}")
print(f"upper bound at n0/N = 0.3: {1/np.sqrt(0.7):.4f}")
print(f"masses long, trans = {m_long}, {m_trans} electron masses")
for name, mass in (("long", m_long), ("trans", m_trans)):
    omega = np.sqrt(4 * np.pi * N / (kappa * mass))
    print(f"oscillator quantum, {name} = {omega*HARTREE:.4f} eV")
    print(f"  u = {omega/(2*T):.4f}, widening = {quantum_factor(mass, N):.4f}")
    print(f"  thick-film widening at doping/10 = {quantum_factor(mass, N/10):.4f}")
print(f"quantum width, Si (100) film, hard walls = {W_quantum*BOHR_NM:.4f} nm")
print(f"quantum / classical width = {W_quantum/W_full:.4f}")
print(f"quantum / classical sheet density = {sheet_ratio:.4f}")
print(f"mean donor spacing N^(-1/3) = {N**(-1/3)*BOHR_NM:.3f} nm")
print(f"donors in a cube of side W = {N*W_thick**3:.3f}")
print(f"random-donor rms energy = {rms_donor*HARTREE:.4f} eV")
print(f"random-donor rms / kT = {rms_donor/T:.2f}")
print(f"lateral decay length = {scale*BOHR_NM:.3f} nm")
print(f"gate length = {gate_length_nm:.0f} nm")
print(f"end-effect width change, neutral ends at gate edge = {100*width_shift:.2f} percent")
print(f"band density of states Nc = {Nc_cm3:.2e} cm^-3")
print(f"degeneracy measure n0/Nc = {n0_cm3/Nc_cm3:.2e}")
print(f"donor binding energy = {donor_eV:.3f} eV")
print(f"neutral donor fraction at depleted centre = {neutral:.2e}")
print(f"intrinsic density = {ni_cm3:.1e} cm^-3")
print(f"surface hole density = {holes_cm3:.2e} cm^-3")
print(f"surface field in silicon = {surface_field:.3f} MV/cm")
print(f"oxide field = {oxide_field:.3f} MV/cm")
print(f"bending / band gap = {bend*kT_eV/gap_eV:.3f} (gap {gap_eV} eV)")
print(f"oxide barrier = {barrier_eV} eV, mass = {oxide_mass}")
print(f"oxide tunnelling factor = {transparency:.1e}")
print(f"width at 400 K = {W_nm*np.sqrt(400/temperature_K):.4f} nm")
print("finished without a failed check")
```

It prints:

```
doping = 1.0e+19 cm^-3
film thickness = 10.0 nm
oxide thickness = 2.0 nm
temperature = 300 K
permittivity film, oxide = 11.7, 3.9 (relative)
gate below flat band = 1.00 V
thermal energy = 0.02585 eV
Debye length L = 1.2929 nm = 12.929 angstrom
width sqrt(2 pi) L = 3.2408 nm = 32.408 angstrom
thickness / L = 7.735
erf factor = 0.999890
width, full Poisson solution = 3.2404 nm
centre energy above neutral = 0.3427 eV
centre-to-surface bending = 0.1933 eV
oxide voltage drop = 0.4640 V
centre electron density = 1.750e+13 cm^-3
centre density / doping = 1.75e-06
sheet electron density = 5.669e+06 cm^-2
swing solved, ideal = 59.528, 59.526 mV/decade
thin film: thickness = 2.0 nm
thin film: solved width = 1.8173 nm
electron-charge slope = 0.4145 (formula 0.4142)
width ratio at n0/N = 0.3: 1.1557
upper bound at n0/N = 0.3: 1.1952
masses long, trans = 0.92, 0.19 electron masses
oscillator quantum, long = 0.0358 eV
  u = 0.6922, widening = 1.0746
  thick-film widening at doping/10 = 1.0079
oscillator quantum, trans = 0.0788 eV
  u = 1.5232, widening = 1.2943
  thick-film widening at doping/10 = 1.0374
quantum width, Si (100) film, hard walls = 3.7609 nm
quantum / classical width = 1.1606
quantum / classical sheet density = 0.7422
mean donor spacing N^(-1/3) = 4.642 nm
donors in a cube of side W = 0.340
random-donor rms energy = 0.1017 eV
random-donor rms / kT = 3.93
lateral decay length = 6.305 nm
gate length = 60 nm
end-effect width change, neutral ends at gate edge = -0.62 percent
band density of states Nc = 2.74e+19 cm^-3
degeneracy measure n0/Nc = 6.38e-07
donor binding energy = 0.045 eV
neutral donor fraction at depleted centre = 7.27e-06
intrinsic density = 1.0e+10 cm^-3
surface hole density = 1.01e+10 cm^-3
surface field in silicon = 0.773 MV/cm
oxide field = 2.320 MV/cm
bending / band gap = 0.173 (gap 1.12 eV)
oxide barrier = 3.1 eV, mass = 0.4
oxide tunnelling factor = 1.2e-10
width at 400 K = 3.7421 nm
finished without a failed check
```
